# Acoustic-phonon mobility of a single-subband inversion layer in the Fang–Howard model, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: a variational layer scattered by phonons

Take an inversion layer with \(2\times10^{12}\ \mathrm{cm^{-2}}\) of depletion charge and an equal density of electrons. If both densities are raised in proportion, its calculated acoustic-phonon mobility falls as the \(-0.333\) power of the average electric field felt by the electrons. If a gate changes the electron density alone, the local exponent at this point is \(-0.256\) in the variational model derived below. The same layer and the same scattering mechanism thus give two different exponents. The difference comes from the field that sets the thickness of the layer, which is not quite the average field.

**The model.** Electrons move freely parallel to an interface at \(z=0\) and are held against it in the region \(z>0\). They have one parabolic valley with isotropic mass \(m\), and all of them occupy the lowest subband. The interface is a hard wall, the insulator has the same permittivity \(\kappa\) as the semiconductor, so that there are no image charges, and exchange is left out. The algebra uses atomic units, in which \(\hbar\), the electron charge magnitude and the free-electron mass are 1. The motion normal to the interface is described by the Fang–Howard function

\[
\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad z>0 .
\]

It vanishes at the wall and has one free parameter, \(b\). The integral \(\int_0^\infty z^n e^{-az}dz=n!/a^{n+1}\) serves throughout. With it,

\[
\int_0^\infty\psi^2dz=\frac{b^3}{2}\,\frac{2}{b^3}=1,\qquad
\langle z\rangle=\frac{b^3}{2}\,\frac{6}{b^4}=\frac3b .
\]

**Kinetic energy.** The derivative is \(\psi'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}\). Since \(\psi\) vanishes at both ends, the kinetic energy can be written with the square of this derivative:

\[
K=\frac1{2m}\int_0^\infty\psi'^2dz
=\frac{b^3}{4m}\int_0^\infty\Big(1-bz+\frac{b^2z^2}{4}\Big)e^{-bz}dz
=\frac{b^3}{4m}\Big(\frac1b-\frac1b+\frac1{2b}\Big)=\frac{b^2}{8m}.
\]

**Electrostatic energy.** Let \(N_d\) be the sheet density of negative depletion charge and \(N_s\) that of the electrons. Far inside the semiconductor the field is zero. By Gauss's law the field at depth \(z\) is therefore \(4\pi/\kappa\) times the charge per area lying deeper than \(z\). That charge is negative and pushes an electron towards the wall, so the potential energy \(V\) rises with \(z\):

\[
V'(z)=\frac{4\pi}{\kappa}\,[N_d+N_sP(z)],\qquad P(z)=\int_z^\infty\psi^2dz' .
\]

Here the depletion region is taken to be much thicker than the electron layer, so that practically all of \(N_d\) lies beyond the electrons. With \(x=bz\), the fraction of electrons beyond \(z\) is

\[
P=e^{-x}\Big(1+x+\frac{x^2}{2}\Big).
\]

This is confirmed by differentiation: \(-dP/dx=e^{-x}(1+x+x^2/2)-e^{-x}(1+x)=x^2e^{-x}/2\), which is the normalized density in the variable \(x\), and \(P(0)=1\).

The depletion charge contributes \((4\pi N_d/\kappa)\langle z\rangle=(4\pi/\kappa)(3N_d/b)\) per electron. The potential made by the electrons is \(V_s(z)=(4\pi N_s/\kappa)\int_0^zP\,dz'\). Its average follows by parts, using \(\psi^2=-dP/dz\); the boundary terms vanish because \(V_s(0)=0\) and \(P(\infty)=0\):

\[
\langle V_s\rangle=\frac{4\pi N_s}{\kappa}\int_0^\infty P^2dz
=\frac{4\pi N_s}{\kappa b}\int_0^\infty e^{-2x}\Big(1+2x+2x^2+x^3+\frac{x^4}{4}\Big)dx .
\]

The five terms give \(\tfrac12+\tfrac12+\tfrac12+\tfrac38+\tfrac3{16}=\tfrac{33}{16}\), hence \(\langle V_s\rangle=(4\pi N_s/\kappa)(33/16b)\).

**The best value of \(b\).** The variational principle applies to the total energy of the layer at fixed \(N_s\) and \(N_d\). Summing \(\langle V_s\rangle\) over all electrons would count each pair twice, so half of it belongs to the energy per electron:

\[
\mathcal E(b)=\frac{b^2}{8m}+\frac{4\pi}{\kappa}\Big(\frac{3N_d}{b}+\frac{33N_s}{32b}\Big)
=\frac{b^2}{8m}+\frac{3F}{b},
\]

\[
F=\frac{4\pi}{\kappa}\Big(N_d+\frac{11}{32}N_s\Big).
\]

The weight is \(11/32\) because \(33/32=3\times11/32\). Setting the derivative to zero,

\[
\frac{d\mathcal E}{db}=\frac{b}{4m}-\frac{3F}{b^2}=0
\quad\Longrightarrow\quad b^3=12mF .
\]

The second derivative, \(1/(4m)+6F/b^3\), is positive, so this is a minimum. A stronger field or a heavier electron gives a thinner layer. In a test with \(N_d=2\times10^{12}\) and \(N_s=10^{11}\ \mathrm{cm^{-2}}\), the energy was integrated numerically on a grid and minimized; the resulting \(b\) agreed with the formula to four parts in a million.

**Coupling to phonons.** A longitudinal sound wave compresses the crystal and shifts the band edge by \(D\,\nabla\!\cdot\mathbf s\), where \(\mathbf s\) is the displacement and \(D\) the deformation potential. The phonons are taken as plane waves of an unbounded medium with mass density \(\rho\), volume \(\mathcal V\), wavevector \(\mathbf Q\) and frequency \(uQ\), where \(u\) is the longitudinal sound speed:

\[
\mathbf s(\mathbf r)=\sum_{\mathbf Q}\frac{\hat{\mathbf Q}}{\sqrt{2\rho\mathcal V uQ}}
\left(a_{\mathbf Q}e^{i\mathbf Q\cdot\mathbf r}+a^\dagger_{\mathbf Q}e^{-i\mathbf Q\cdot\mathbf r}\right).
\]

The prefactor can be checked from the energy. With \(N\) quanta the mean square displacement in one mode is \((2N+1)/(2\rho\mathcal V uQ)\). The elastic energy, \(\tfrac12\rho\mathcal V(uQ)^2\) times this, is \(\tfrac12uQ(N+\tfrac12)\), half the energy of the oscillator, as it must be.

The divergence brings down a factor of magnitude \(Q\). The squared strength of the potential is therefore

\[
\frac{D^2Q^2}{2\rho\mathcal V uQ}=\frac{D^2Q}{2\rho u\mathcal V},
\]

multiplied by \(N\) for absorption and by \(N+1\) for emission. In the plane, momentum is conserved, so the in-plane part of \(\mathbf Q\) is fixed by the change of electron wavevector from \(\mathbf k\) to \(\mathbf k'\). In the normal direction the layer has no definite momentum. Every \(q_z\) contributes, weighted by the squared modulus of

\[
I(q_z)=\int_0^\infty\psi^2e^{iq_zz}dz=\frac{b^3}{2}\frac{2}{(b-iq_z)^3}
=\Big(1-\frac{iq_z}{b}\Big)^{-3}.
\]

The weight \(|I|^2=(1+q_z^2/b^2)^{-3}\) cuts off phonons whose normal wavelength is short compared with the layer thickness.

**High temperature.** If the phonon energy is small compared with \(k_BT\), then \(N\) and \(N+1\) are both close to \(k_BT/(uQ)\). Absorption and emission together give

\[
2\times\frac{D^2Q}{2\rho u\mathcal V}\times\frac{k_BT}{uQ}
=\frac{D^2k_BT}{\rho u^2\mathcal V}.
\]

The wavevector has cancelled: long waves produce little strain per quantum but hold many quanta. The energy exchanged is also neglected beside the electron energy, so that \(E_{k'}=E_k\) with \(E_k=k^2/2m\).

**Sum over \(q_z\).** Write \(\mathcal V=AL\), where \(A\) is the area and \(L\) the normal length. The sum becomes \(L\int dq_z/2\pi\), and the length cancels. What remains is

\[
\int\frac{dq_z}{2\pi}|I|^2
=\iint\psi^2(z)\psi^2(z')\,\delta(z-z')\,dz\,dz'=\int_0^\infty\psi^4dz,
\]

because \(\int e^{iq_z(z-z')}dq_z/2\pi=\delta(z-z')\). For the trial function,

\[
\int_0^\infty\psi^4dz=\frac{b^6}{4}\,\frac{4!}{(2b)^5}=\frac{6b^6}{32b^5}=\frac{3b}{16}.
\]

In a test, overlaps \(I(q_z)\) computed by quadrature and then integrated over \(q_z\) reproduced \(3b/16\) to about one part in ten million.

**Relaxation time.** Fermi's golden rule gives the transition rate

\[
S(\mathbf k\to\mathbf k')=\frac{2\pi W}{A}\,\delta(E_{k'}-E_k),\qquad
W=\frac{D^2k_BT}{\rho u^2}\,\frac{3b}{16}.
\]

It does not depend on the scattering angle. Scattering into an angle \(\theta\) reduces the forward momentum by the fraction \(1-\cos\theta\), and the cosine averages to zero. Phonons do not flip the spin, so the final states are counted for one spin:

\[
\frac1\tau=\frac{2\pi W}{A}\,A\int\frac{d^2k'}{(2\pi)^2}\,\delta(E_{k'}-E_k)
=2\pi W\,\frac{m}{2\pi}=mW .
\]

The constant density of states in two dimensions makes \(\tau\) independent of energy.

**Mobility.** Let a weak force \(G\) act on each electron along \(x\). The occupation is \(f=f_0+f_1\), with \(f_0\) the Fermi function. For elastic scattering the factors that forbid double occupation cancel between outward and return transitions, since \(f(1-f')-f'(1-f)=f-f'\). The steady-state Boltzmann equation is then

\[
G\frac{\partial f_0}{\partial k_x}=-\frac{f_1}{\tau}
\quad\Longrightarrow\quad
f_1=G\tau\,\frac{k_x}{m}\Big(-\frac{\partial f_0}{\partial E}\Big).
\]

The particle current is the sum of \((k_x/m)f_1\) over two spins. There are \(m/\pi\) states per area and energy, and the angular average of \(k_x^2\) is \(k^2/2=mE\):

\[
N_sv=G\tau\,\frac m\pi\int_0^\infty\frac{E}{m}\Big(-\frac{\partial f_0}{\partial E}\Big)dE
=\frac{G\tau}{m}\,\frac m\pi\int_0^\infty f_0\,dE=\frac{G\tau N_s}{m}.
\]

The middle step is an integration by parts. With unit charge the mobility is \(\mu=v/G=\tau/m\), whatever the degeneracy of the electrons:

\[
\boxed{\;\mu=\frac{16\,\rho u^2}{3b\,m^2D^2k_BT}
=\frac{16\,\rho u^2}{3\,(12)^{1/3}\,m^{7/3}D^2\,k_BT\,F^{1/3}}\;}
\]

Of the power \(7/3\), one unit comes from the density of final states, one from the inertia in \(\tau/m\), and one third from the confinement.

**Worked numbers.** Consider an electron layer at 300 K in a Ga2O3 transistor whose body contains \(10^{17}\ \mathrm{cm^{-3}}\) acceptors, depleted over 200 nm, so that \(N_d=2\times10^{12}\ \mathrm{cm^{-2}}\). Take \(N_s=10^{11}\ \mathrm{cm^{-2}}\), \(m=0.28\), \(\kappa=10\), \(\rho=6\ \mathrm{g/cm^3}\), \(u=7\) km/s and \(D=7\) eV. The material values are rough. In ordinary units \(4\pi/\kappa\) becomes the electron charge divided by the permittivity, here \(1.81\times10^{-7}\) V cm, so that

\[
F=1.81\times10^{-7}\,(2+0.034)\times10^{12}\ \mathrm{V/cm}=0.368\ \mathrm{MV/cm}.
\]

With \(\hbar^2/m_0=0.0762\ \mathrm{eV\,nm^2}\), where \(m_0\) is the free-electron mass, and a force of 0.0368 eV/nm,

\[
b=\left(\frac{12\times0.28\times0.0368}{0.0762}\right)^{1/3}\mathrm{nm^{-1}}=1.175\ \mathrm{nm^{-1}} .
\]

The mean distance from the wall is \(3/b=2.55\) nm (25.5 Å), and the form factor is \(3b/16=0.220\ \mathrm{nm^{-1}}\). The elastic constant \(\rho u^2\) is \(1.835\times10^3\ \mathrm{eV/nm^3}\), and \(k_BT=0.02585\) eV. Therefore

\[
\frac\hbar\tau=\frac{0.28}{0.0762}\,\frac{7^2\times0.02585\times0.2204}{1835}\ \mathrm{eV}
=5.59\times10^{-4}\ \mathrm{eV},
\]

which gives \(\tau=1.18\) ps. The mobility \(e\tau/(0.28\,m_0)\) is about \(7400\ \mathrm{cm^2/Vs}\), or \(1.74\times10^5\) atomic units. This is the acoustic component within the model, not the total mobility of such a transistor.

## Second derivation: thermal strain and the heat of a drifting layer

The Fang–Howard function \(\psi\) has inverse length \(b\), and \(P(z)\) is the fraction of electrons deeper than \(z\). The depletion and electron sheet densities are \(N_d\) and \(N_s\); \(m\) is the mass, \(\kappa\) the permittivity, \(\rho\) the mass density, \(u\) the longitudinal sound speed and \(D\) the deformation potential. The first derivation gave \(K=b^2/8m\) for the kinetic energy, \(\int\psi^4dz=3b/16\), and

\[
b^3=12mF,\quad F=\frac{4\pi}{\kappa}\Big(N_d+\frac{11}{32}N_s\Big),\quad
\mu=\frac1{m^2W},\quad W=\frac{D^2k_BT}{\rho u^2}\frac{3b}{16}.
\]

The second derivation reaches \(b\) from a balance of forces instead of a minimum of the total energy. It reaches \(\mu\) from classical strain and dissipated heat, without phonon quanta and without a relaxation time.

**Thickness from the virial condition.** Consider one electron in a given potential \(V(z)\) beside the wall. Stretch its normalized wavefunction to \(\sqrt\lambda\,\psi(\lambda z)\), which still vanishes at \(z=0\). The kinetic energy becomes \(\lambda^2K\) and the potential energy becomes \(\langle V(z/\lambda)\rangle\). An energy eigenstate is stationary under every allowed small change, this one included. Differentiating at \(\lambda=1\) gives

\[
2K=\langle zV'(z)\rangle .
\]

The Fang–Howard function is not an eigenstate, but \(b\) can be chosen so that it obeys this condition in the field of its own charge, \(V'=(4\pi/\kappa)(N_d+N_sP)\). The depletion part of the right-hand side contains \(\langle z\rangle=3/b\). The electron part contains, with \(x=bz\),

\[
\langle zP\rangle=\frac1b\int_0^\infty\frac{x^3}{2}e^{-2x}\Big(1+x+\frac{x^2}{2}\Big)dx
=\frac1{2b}\Big(\frac{6}{16}+\frac{24}{32}+\frac{120}{128}\Big)=\frac{33}{32b}.
\]

The condition therefore reads

\[
\frac{b^2}{4m}=\frac{4\pi}{\kappa}\Big(\frac{3N_d}{b}+\frac{33N_s}{32b}\Big)=\frac{3F}{b}
\quad\Longrightarrow\quad b^3=12mF .
\]

No factor of one half for double counting was put in by hand. It arises because an electron is pushed towards the wall only by electrons deeper than itself. Take two electrons at distances \(z\) and \(z'\) from the wall. Their interaction energy, averaged over positions in the plane, with the balancing charge on the gate included and measured from its value at the wall, is proportional to the smaller distance. That distance is \(z\) when \(z'>z\) and \(z'\) when \(z>z'\); the two cases contribute equally to the average, and \(\langle zP\rangle\) contains one of them.

The energy minimum and the virial condition give the same thickness, \(b^3=12mF\), and the first derivation has given the acoustic-phonon mobility. It remains to explain why the average field differs from \(F\), to recover the mobility from thermal strain and dissipated heat, and to examine the limits of the model.
